# Arsenic pile-up in steam at 800 °C: what changes the excess dose?

Steam oxidises arsenic-doped silicon at a constant rate. How do the surface concentration and the excess dose respond if the steam pressure, the temperature or the segregation coefficient changes?

## The steady profile

Let $z$ be the depth into silicon from the moving oxide interface, and $C_B$ the uniform doping far below it. Oxide grows at the linear rate $B/A$ and consumes a silicon thickness $\alpha$ per unit oxide thickness, so the interface advances into silicon at $v=\alpha B/A$. The segregation coefficient is $m=C_{\rm Si}/C_{\rm ox}$ at the interface. Premises: steady state, constant diffusivity $D$ in silicon, no arsenic diffusion in the oxide and no loss to the gas.

In the interface frame, arsenic flows towards the oxide with the flux

$$D\,\frac{dC}{dz}+vC=vC_B .$$

The right side is its value deep in the silicon. New oxide forms at the rate $v/\alpha$ and takes up $C_s/m$ per volume, where $C_s=C(0)$.

**Pause:** which $C_s$ balances supply and uptake?

From $vC_B=(v/\alpha)(C_s/m)$ follows $C_s=\alpha mC_B$. Hence

$$C=C_B\left[1+(\alpha m-1)e^{-vz/D}\right],\qquad Q=\int_0^\infty (C-C_B)\,dz=(\alpha m-1)\,C_B\,\frac{D}{v}.$$

The excess dose $Q$ is the excess height at the surface times the decay length $D/v$.

## The reference case

The model assumes $\alpha=$ 0.44, $m=$ 10, $B/A=$ 0.005 nm/s, $D=$ 10⁻¹⁶ cm²/s and $C_B=$ 3 × 10¹⁹ cm⁻³. Then $v=$ 0.00220 nm/s and $\alpha m=$ 4.40. Each change below starts from this case and compares steady states.

## Change 1: double the steam pressure

Assume that $B/A$ is proportional to pressure and that the other parameters stay fixed.

**Predict:** does a faster plough hold more arsenic?

It holds less. Supply and uptake both scale with $v$, so $C_s$ stays put. The decay length halves, and $Q$ halves with it.

## Change 2: raise the temperature to 850 °C

Assume Arrhenius laws with activation energies $E_D=$ 4 eV for $D$ and $E_r=$ 2 eV for $B/A$, with $\alpha$ and $m$ fixed.

**Predict:** both $D$ and $v$ rise; which wins?

Diffusion wins, because $E_D>E_r$. With absolute temperatures $T_1$ and $T_2$ before and after, the dose grows by the factor

$$\exp\left[\frac{E_D-E_r}{k_B}\left(\frac1{T_1}-\frac1{T_2}\right)\right]=$$ 2.62, while $C_s$ is unchanged.

## Change 3: halve $m$

**Predict:** does $Q$ halve too?

$C_s$ halves, but $Q$ follows $\alpha m-1$, and the subtracted 1 does not shrink. The dose therefore falls by more than half, to 0.353 of its reference value.

## Change 4: lower $m$ to 2

**Predict:** what is the sign of $Q$?

The sign turns at $m=1/\alpha=$ 2.27. Below this value $C_s=\alpha mC_B$ is less than $C_B$, so the surface is depleted and $Q$ is negative.

## Check by calculation

| Case | $C_s$ (cm⁻³) | $D/v$ (nm) | $Q$ (cm⁻²) |
|---|---|---|---|
| Reference | 1.32 × 10²⁰ | 4.55 | 4.64 × 10¹³ |
| Pressure doubled | 1.32 × 10²⁰ | 2.27 | 2.32 × 10¹³ |
| 850 °C | 1.32 × 10²⁰ | 11.9 | 1.21 × 10¹⁴ |
| $m$ halved | 6.60 × 10¹⁹ | 4.55 | 1.64 × 10¹³ |
| $m=$ 2 | 2.64 × 10¹⁹ | 4.55 | −1.64 × 10¹² |

In this model, pressure and temperature change the depth of the pile-up, while $m$ changes its height and can reverse its sign.